# Why shot noise and diffusion noise give different spectra of roughness: a numerical check

```python
"""
Result under test: for a surface relaxing by surface diffusion,
    dh/dt = -K del^4 h + noise,
shot noise (power 2D) gives the stationary spectrum D/(K k^4), conserved
hopping noise (power 2 Dc k^2) gives Dc/(K k^2) = kT/(gamma k^2), and in
both cases correlations decay at the rate K k^4.
Symbols: h height, k wavenumber, gamma surface stiffness, R growth speed,
Omega atomic volume, Ds diffusivity and nu areal density of mobile atoms,
K = Ds nu gamma Omega^2/kT, D = R Omega/2, Dc = Ds nu Omega^2.
Spectrum convention in two dimensions: variance = integral d2k/(2 pi)^2 S(k).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_continuous_lyapunov

rng = np.random.default_rng(20240611)


def relax(initial, final, rate, time):
    """Spectrum of one mode whose amplitude decays at the given rate."""
    return final + (initial - final) * np.exp(-2 * rate * time)


# ---------- covariance equations in real space on a ring ----------
def ring_operators(n):
    eye = np.eye(n)
    divergence = np.roll(eye, 1, axis=0) - eye
    minus_laplacian = 2 * eye - np.roll(eye, 1, 0) - np.roll(eye, -1, 0)
    return minus_laplacian, divergence


def mode_power(covariance, m):
    n = len(covariance)
    wave = np.exp(2j * np.pi * m * np.arange(n) / n) / np.sqrt(n)
    return np.real(wave.conj() @ covariance @ wave)


def lattice_k2(m, n):
    return 2 - 2 * np.cos(2 * np.pi * m / n)


n_ring, K_ring, D_ring, Dc_ring = 120, 0.7, 0.3, 0.5
lap, div = ring_operators(n_ring)
# The uniform mode has no restoring force; it is damped by hand, and only
# the other modes are examined.
drift = K_ring * lap @ lap + np.ones((n_ring, n_ring)) / n_ring
cov_shot = solve_continuous_lyapunov(drift, 2 * D_ring * np.eye(n_ring))
cov_cons = solve_continuous_lyapunov(drift, 2 * Dc_ring * div @ div.T)
for m in (1, 2, 5, 20, 60):
    q2 = lattice_k2(m, n_ring)
    assert abs(mode_power(cov_shot, m) * K_ring * q2**2 / D_ring - 1) < 1e-4
    assert abs(mode_power(cov_cons, m) * K_ring * q2 / Dc_ring - 1) < 1e-4
slope_shot = np.log2(mode_power(cov_shot, 2) / mode_power(cov_shot, 1))
slope_cons = np.log2(mode_power(cov_cons, 2) / mode_power(cov_cons, 1))
assert abs(slope_shot + 4) < 0.005 and abs(slope_cons + 2) < 0.005

# Flat start with both noises, then shot noise switched off.
n_small, t_on, t_off = 12, 3.0, 2.0
lap_s, div_s = ring_operators(n_small)
drift_s = K_ring * lap_s @ lap_s
noise_cons = 2 * Dc_ring * div_s @ div_s.T
noise_both = noise_cons + 2 * D_ring * np.eye(n_small)


def evolve(start, noise, duration):
    def derivative(_, flat):
        c = flat.reshape(n_small, n_small)
        return (-drift_s @ c - c @ drift_s + noise).ravel()
    answer = solve_ivp(derivative, (0, duration), start.ravel(),
                       rtol=1e-8, atol=1e-10)
    return answer.y[:, -1].reshape(n_small, n_small)


cov_on = evolve(np.zeros((n_small, n_small)), noise_both, t_on)
cov_off = evolve(cov_on, noise_cons, t_off)
for m in (1, 2, 3):
    q2 = lattice_k2(m, n_small)
    rate = K_ring * q2**2
    s_cons = Dc_ring / (K_ring * q2)
    s_on = relax(0.0, s_cons + D_ring / rate, rate, t_on)
    s_off = relax(s_on, s_cons, rate, t_off)
    assert abs(mode_power(cov_on, m) / s_on - 1) < 1e-5
    assert abs(mode_power(cov_off, m) / s_off - 1) < 1e-5

# ---------- particle hopping with integer heights ----------
# Energy/kT = (g/2) sum (height difference)^2. Atoms hop to a neighbour
# column with the heat-bath probability; the beam drops atoms at random.
sites, copies, g = 10, 3000, 0.2
base = np.arange(copies) * sites
column = np.tile(np.arange(sites), 2)
step_dir = np.repeat([1, -1], sites)
source_of = column
target_of = (column + step_dir) % sites
behind_of = (column - step_dir) % sites
ahead_of = (column + 2 * step_dir) % sites
phases = np.exp(-2j * np.pi * np.outer(np.arange(sites), [1, 2]) / sites)


def hop(heights, sweeps, drop_probability=0.0):
    """One sweep tries each bond once in each direction on average."""
    record, accepted = [], 0
    shape = (2 * sites, copies)
    for _ in range(sweeps):
        moves = rng.integers(0, 2 * sites, shape)
        thresholds = rng.logistic(size=shape)
        if drop_probability:
            places = rng.integers(0, sites, shape)
            drops = rng.random(shape) < drop_probability
        for j in range(2 * sites):
            mv = moves[j]
            src, dst = base + source_of[mv], base + target_of[mv]
            h_src, h_dst = heights[src], heights[dst]
            cost = (3 + heights[base + behind_of[mv]] - 3 * h_src
                    + 3 * h_dst - heights[base + ahead_of[mv]])
            go = g * cost < thresholds[j]
            heights[src] = h_src - go
            heights[dst] = h_dst + go
            accepted += np.count_nonzero(go)
            if drop_probability:
                heights[base + places[j]] += drops[j]
        record.append(heights.reshape(copies, sites) @ phases)
    hops_per_bond = accepted / (sweeps * copies * sites)
    return np.array(record), hops_per_bond


def decay_rate(record, index, lag):
    a, b = record[:-lag, :, index], record[lag:, :, index]
    norm = 0.5 * (np.mean(np.abs(a)**2) + np.mean(np.abs(b)**2))
    return -np.log(np.mean(np.real(a.conj() * b)) / norm) / lag


heights = np.zeros(copies * sites)
hop(heights, 350)
rec_off, hop_rate = hop(heights, 200)
drop_probability = 0.1
arrival_rate = 2 * drop_probability      # atoms per column per sweep
hop(heights, 200, drop_probability)
rec_on, hop_rate_on = hop(heights, 200, drop_probability)
q2_hop = lattice_k2(np.array([1, 2]), sites)
K_hop = hop_rate * g / 2                 # from counted hops, not fitted
rate_theory = K_hop * q2_hop**2
rate_off = np.array([decay_rate(rec_off, 0, 60), decay_rate(rec_off, 1, 4)])
rate_on = np.array([decay_rate(rec_on, 0, 60), decay_rate(rec_on, 1, 4)])
S_off = np.mean(np.abs(rec_off)**2, axis=(0, 1)) / sites
S_on = np.mean(np.abs(rec_on)**2, axis=(0, 1)) / sites
S_off_theory = 1 / (g * q2_hop)
S_on_theory = S_off_theory + arrival_rate / (2 * rate_theory)
# Tolerances: sampling error of 1 to 3 percent, plus weak nonlinearity.
assert np.all(np.abs(S_off / S_off_theory - 1) < 0.06)
assert np.all(np.abs(S_on / S_on_theory - 1) < 0.08)
assert np.all(np.abs(rate_off / rate_theory - 1) < 0.12)
assert np.all(np.abs(rate_on / rate_theory - 1) < 0.12)

# ---------- worked example: amorphous metallic film, rough values ----------
T = 500.0                                # K
R = 0.1                                  # nm/s
Omega = 0.02                             # nm^3
gamma_SI = 1.5                           # J/m^2
Ds = 10.0                                # nm^2/s
thickness = 200.0                        # nm
kT = const.k * T / const.e               # eV
gamma = gamma_SI * 1e-18 / const.e       # eV/nm^2
nu = Omega**(-2 / 3)                     # one monolayer, nm^-2
K = Ds * nu * gamma * Omega**2 / kT      # nm^4/s
D = R * Omega / 2                        # nm^4/s
Dc = Ds * nu * Omega**2                  # nm^6/s


def shot(k):
    return D / (K * k**4)


def thermal(k):
    return kT / (gamma * k**2)


# Noise power of independent hops on a square lattice, summed directly.
spacing = Omega**(1 / 3)
jumps = spacing * np.array([[1, 0], [-1, 0], [0, 1], [0, -1]])
jump_rate = 4 * Ds / np.mean(np.sum(jumps**2, axis=1))
k_vec = 0.02 / spacing * np.array([np.cos(0.4), np.sin(0.4)])
hop_power = (nu * jump_rate * Omega**2
             * np.mean(np.abs(np.exp(-1j * jumps @ k_vec) - 1)**2))
assert abs(hop_power / (2 * Dc * (k_vec @ k_vec)) - 1) < 1e-3

k_cross = np.sqrt(R / (2 * Ds * nu * Omega))
assert abs(shot(k_cross) / thermal(k_cross) - 1) < 1e-10

band_long, band_short = 50.0, 5.0        # nm
k_lo, k_hi = 2 * np.pi / band_long, 2 * np.pi / band_short
var_shot = R * Omega / (8 * np.pi * K) * (k_lo**-2 - k_hi**-2)
var_thermal = kT / (2 * np.pi * gamma) * np.log(k_hi / k_lo)
for spectrum, formula in ((shot, var_shot), (thermal, var_thermal)):
    value = quad(lambda k: k * spectrum(k) / (2 * np.pi), k_lo, k_hi)[0]
    assert abs(value / formula - 1) < 1e-6
rms_total = np.sqrt(var_shot + var_thermal)
slope_rms = np.sqrt(quad(lambda k: k**3 * (shot(k) + thermal(k))
                         / (2 * np.pi), k_lo, k_hi)[0])

# Attraction: an atom falling straight down is caught at distance b from the
# surface and goes to the nearest surface point, so bumps collect more.
# This lowers the damping to K k^4 - R b k^2. The spectra and rms heights
# printed below leave it out. At 100 nm it removes 64% of the damping: the
# stationary S would be about 19 instead of 6.6 nm^4, and S at the end of
# the film about 4.3 instead of 3.4 nm^4.
b = 0.3                                  # nm, about one atomic diameter
x = np.linspace(0, band_long, 20001)
bump = 1e-3 * np.cos(k_lo * x)
gradient = np.gradient(bump, x)
caught_at = x - b * gradient / np.sqrt(1 + gradient**2)
extra_flux = np.gradient(caught_at, x) - 1
inner = slice(10, -10)
assert np.max(np.abs(extra_flux - b * k_lo**2 * bump)[inner]) \
    < 1e-3 * b * k_lo**2 * 1e-3
k_unstable = np.sqrt(R * b / K)

# Cosine source: flux hidden on both sides by a horizon at a small angle.
# The ratio below treats the rms height as one ripple, takes the angle as k h
# and counts all hidden flux. The part at the wavenumber of the ripple, which
# competes with the damping, is about 3.6 times smaller.
angle = 0.05
hidden = 2 * quad(lambda e: np.sin(e) / 2, 0, angle)[0]
assert abs(hidden / (angle**2 / 2) - 1) < 1e-3
shadow_ratio = R * rms_total / (2 * K * k_lo**2)

viscosity = 1e14                         # Pa s, low estimate well below the glass transition
viscous_rate = gamma_SI * k_lo * 1e9 / (2 * viscosity)
binding = 3.5                            # eV, rough
evaporation_rate = 1e13 * np.exp(-binding / kT)

deposition_time = thickness / R
wait = 600.0                             # s after the beam is stopped

print(f"ring: exponent with shot noise      {slope_shot:.3f}")
print(f"ring: exponent with conserved noise {slope_cons:.3f}")
print(f"hopping: columns {sites}, copies {copies}, stiffness/kT {g}")
print(f"hopping: hops per bond per sweep, beam off {hop_rate:.3f}")
print(f"hopping: hops per bond per sweep, beam on  {hop_rate_on:.3f}")
print(f"hopping: arrivals per column per sweep {arrival_rate:.2f}")
for i in (0, 1):
    tag = f"hopping mode {i + 1}:"
    print(f"{tag} S beam off {S_off[i]:.2f}, theory {S_off_theory[i]:.2f}")
    print(f"{tag} S beam on {S_on[i]:.2f}, theory {S_on_theory[i]:.2f}")
    print(f"{tag} decay/sweep off {rate_off[i]:.4f}, on {rate_on[i]:.4f},"
          f" theory {rate_theory[i]:.4f}")
print(f"T = {T:.0f} K, kT = {kT:.5f} eV")
print(f"R = {R} nm/s, Omega = {Omega} nm^3, Ds = {Ds:.0f} nm^2/s")
print(f"gamma = {gamma_SI} J/m^2 = {gamma:.3f} eV/nm^2")
print(f"nu = {nu:.2f} nm^-2")
print(f"K = {K:.2f} nm^4/s")
print(f"D = {D:.4f} nm^4/s, Dc = {Dc:.5f} nm^6/s")
print(f"crossover k = {k_cross:.4f} nm^-1")
print(f"crossover wavelength = {2 * np.pi / k_cross:.1f} nm")
print(f"film {thickness:.0f} nm, deposition time {deposition_time:.0f} s")
for wavelength in (20.0, 50.0, 100.0):
    k = 2 * np.pi / wavelength
    rate = K * k**4
    stationary = shot(k) + thermal(k)
    at_end = relax(0.0, stationary, rate, deposition_time)
    later = relax(at_end, thermal(k), rate, wait)
    tag = f"{wavelength:.0f} nm:"
    print(f"{tag} k = {k:.4f} nm^-1, K k^4 = {rate:.3e} s^-1")
    print(f"{tag} relaxation time 1/(K k^4) = {1 / rate:.1f} s")
    print(f"{tag} S shot {shot(k):.4f}, S thermal {thermal(k):.4f} nm^4")
    print(f"{tag} S at end of film {at_end:.4f} nm^4,"
          f" fraction of stationary {at_end / stationary:.3f}")
    print(f"{tag} S {wait:.0f} s after beam off {later:.4f} nm^4")
    print(f"{tag} attraction rate/K k^4 (left out of S) = {R * b / (K * k**2):.3f}")
print(f"band {band_short:.0f} to {band_long:.0f} nm, stationary:")
print(f"rms height, shot noise part {np.sqrt(var_shot):.4f} nm")
print(f"rms height, thermal part    {np.sqrt(var_thermal):.4f} nm")
print(f"rms height, both            {rms_total:.4f} nm")
print(f"rms slope, both             {slope_rms:.4f}")
print(f"capture distance b = {b} nm")
print(f"unstable beyond wavelength {2 * np.pi / k_unstable:.0f} nm")
print(f"cosine-source shadowing/K k^4 at 50 nm, upper estimate for one ripple {shadow_ratio:.4f}")
print(f"viscosity {viscosity:.0e} Pa s: rate at 50 nm"
      f" {viscous_rate:.1e} s^-1")
print(f"evaporation, {binding} eV: {evaporation_rate:.1e} s^-1 per atom")
print("checks complete")
```

It prints:

```
ring: exponent with shot noise      -3.998
ring: exponent with conserved noise -1.999
hopping: columns 10, copies 3000, stiffness/kT 0.2
hopping: hops per bond per sweep, beam off 0.763
hopping: hops per bond per sweep, beam on  0.767
hopping: arrivals per column per sweep 0.20
hopping mode 1: S beam off 13.26, theory 13.09
hopping mode 1: S beam on 22.44, theory 22.07
hopping mode 1: decay/sweep off 0.0110, on 0.0110, theory 0.0111
hopping mode 2: S beam off 3.62, theory 3.62
hopping mode 2: S beam on 4.39, theory 4.30
hopping mode 2: decay/sweep off 0.1455, on 0.1437, theory 0.1457
T = 500 K, kT = 0.04309 eV
R = 0.1 nm/s, Omega = 0.02 nm^3, Ds = 10 nm^2/s
gamma = 1.5 J/m^2 = 9.362 eV/nm^2
nu = 13.57 nm^-2
K = 11.80 nm^4/s
D = 0.0010 nm^4/s, Dc = 0.05429 nm^6/s
crossover k = 0.1357 nm^-1
crossover wavelength = 46.3 nm
film 200 nm, deposition time 2000 s
20 nm: k = 0.3142 nm^-1, K k^4 = 1.149e-01 s^-1
20 nm: relaxation time 1/(K k^4) = 8.7 s
20 nm: S shot 0.0087, S thermal 0.0466 nm^4
20 nm: S at end of film 0.0553 nm^4, fraction of stationary 1.000
20 nm: S 600 s after beam off 0.0466 nm^4
20 nm: attraction rate/K k^4 (left out of S) = 0.026
50 nm: k = 0.1257 nm^-1, K k^4 = 2.942e-03 s^-1
50 nm: relaxation time 1/(K k^4) = 340.0 s
50 nm: S shot 0.3400, S thermal 0.2914 nm^4
50 nm: S at end of film 0.6314 nm^4, fraction of stationary 1.000
50 nm: S 600 s after beam off 0.3014 nm^4
50 nm: attraction rate/K k^4 (left out of S) = 0.161
100 nm: k = 0.0628 nm^-1, K k^4 = 1.839e-04 s^-1
100 nm: relaxation time 1/(K k^4) = 5439.2 s
100 nm: S shot 5.4392, S thermal 1.1657 nm^4
100 nm: S at end of film 3.4391 nm^4, fraction of stationary 0.521
100 nm: S 600 s after beam off 2.9890 nm^4
100 nm: attraction rate/K k^4 (left out of S) = 0.644
band 5 to 50 nm, stationary:
rms height, shot noise part 0.0206 nm
rms height, thermal part    0.0411 nm
rms height, both            0.0459 nm
rms slope, both             0.0246
capture distance b = 0.3 nm
unstable beyond wavelength 125 nm
cosine-source shadowing/K k^4 at 50 nm, upper estimate for one ripple 0.0123
viscosity 1e+14 Pa s: rate at 50 nm 9.4e-07 s^-1
evaporation, 3.5 eV: 5.3e-23 s^-1 per atom
checks complete
```
